# Rejection-Free Sampling of a Sharply Truncated Thompson Sputtering Spectrum: a program that tests the result

```python
"""
Result under test: energies with density proportional to E/(E+U)^3 on
0 < E < Ec are obtained from one uniform number u, without rejection, by
    p = u*Fc,  Fc = (Ec/(Ec+U))^2,  s = sqrt(p),  E = U*s/(1-s).
E  : energy of a sputtered atom outside the surface (eV)
U  : surface binding energy (eV);  Ec : sharp upper cutoff (eV)
Fc : probability below the cutoff in the spectrum without cutoff
The cutoff is Ec = Lambda*E0 - U, where E0 is the ion energy and Lambda
the largest energy fraction transferred in one elastic collision.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import chisquare, ks_2samp, kstest


def cdf_untruncated(energy, binding):
    return (energy / (energy + binding))**2


def sample_plain(u, binding, cutoff):
    s = np.sqrt(u * cdf_untruncated(cutoff, binding))
    return binding * s / (1 - s)


def sample_stable(u, binding, cutoff):
    r = np.sqrt(u)
    return binding * cutoff * r / (binding + cutoff * (1 - u) / (1 + r))


def mean_formula(binding, cutoff):
    x = cutoff / binding
    bracket = np.log1p(x) + 2 / (1 + x) - 0.5 / (1 + x)**2 - 1.5
    return 2 * binding * bracket / cdf_untruncated(cutoff, binding)


def integral(weight, binding, low, high):
    """Quadrature of weight(E)*E/(E+U)^3, with ln E as variable."""
    def integrand(t):
        e = np.exp(t)
        return weight(e) * e**2 / (e + binding)**3
    start = np.log(max(low, 1e-9 * binding))
    return quad(integrand, start, np.log(high), limit=300,
                epsabs=1e-13, epsrel=1e-11)[0]


def one(e):
    return 1.0


def identity(e):
    return e


# Inputs: rough typical values for magnetron sputtering of zirconium
mass_ion, mass_target = 39.948, 91.224
ion_energy, U = 400.0, 6.3
mass_sum = mass_ion + mass_target
Lambda = 4 * mass_ion * mass_target / mass_sum**2
Emax_inside = Lambda * ion_energy
Ec = Emax_inside - U
Fc = cdf_untruncated(Ec, U)

# Largest transfer from the conservation laws of a head-on collision


def recoil_speed(w):
    return mass_ion * (1 - w) / mass_target


def energy_residual(w):
    return mass_ion * (w**2 - 1) + mass_target * recoil_speed(w)**2


w_final = brentq(energy_residual, -1.0, 0.9, xtol=1e-14)
transfer = mass_target * recoil_speed(w_final)**2 / mass_ion
assert abs(transfer - Lambda) < 1e-10

# Inverse distribution against quadrature of the density itself
norm = integral(one, U, 0, Ec)
for u in (0.01, 0.2, 0.5, 0.9, 0.999):
    e = sample_plain(u, U, Ec)
    assert abs(integral(one, U, 0, e) / norm - u) < 1e-8
Fc_quad = norm / integral(one, U, 0, 1e10 * U)
assert abs(Fc_quad - Fc) < 1e-7

# Random sample: histogram against integrated density
rng = np.random.default_rng(2718)
N = 200000
energies = sample_stable(rng.random(N), U, Ec)
assert energies.min() >= 0 and energies.max() <= Ec * (1 + 1e-14)
edges = np.array([0, 1, 2, 4, 7, 11, 17, 26, 40, 65, 110, 190, Ec])
counts = np.histogram(energies, edges)[0]
expected = np.array([integral(one, U, a, b)
                     for a, b in zip(edges[:-1], edges[1:])])
p_hist = chisquare(counts, N * expected / expected.sum()).pvalue
assert counts.sum() == N and p_hist > 1e-4

# Rejection sampling and clamping of the spectrum without cutoff
root = np.sqrt(rng.random(N))
free_energies = U * root / (1 - root)
accepted = free_energies[free_energies <= Ec]
accept_share = accepted.size / N
assert abs(accept_share - Fc) < 5 * np.sqrt(Fc * (1 - Fc) / N)
p_reject = ks_2samp(energies, accepted, method="asymp").pvalue
assert p_reject > 1e-4
clamped = np.minimum(free_energies, Ec)
mean_clamped = Fc * mean_formula(U, Ec) + (1 - Fc) * Ec
clamp_error = clamped.std() / np.sqrt(N)
assert abs(clamped.mean() - mean_clamped) < 5 * clamp_error

# Physical origin: internal flux Ei^-2, isotropic, planar barrier U
M = 1000000
inverse_energy = rng.uniform(1 / Emax_inside, 1 / U, M)
inside = 1 / inverse_energy
cos2_inside = rng.random(M)
normal_left = inside * cos2_inside - U
escaped = normal_left > 0
outside = inside[escaped] - U
cos2_out = normal_left[escaped] / outside
p_barrier = ks_2samp(energies, outside, method="asymp").pvalue
assert p_barrier > 1e-4
for group in (outside < U, outside >= U):
    p_angle = kstest(cos2_out[group], "uniform", method="asymp").pvalue
    assert p_angle > 1e-4

# Mean, mode and logarithmic growth of the mean
mean_sharp = mean_formula(U, Ec)
mean_quad = integral(identity, U, 0, Ec) / norm
assert abs(mean_sharp / mean_quad - 1) < 1e-8
sample_error = energies.std(ddof=1) / np.sqrt(N)
assert abs(energies.mean() - mean_quad) < 5 * sample_error
peak = minimize_scalar(lambda e: -e / (e + U)**3, bounds=(0, Ec),
                       method="bounded", options={"xatol": 1e-9}).x
assert abs(peak - U / 2) < 1e-4


def quad_mean(c):
    return integral(identity, U, 0, c) / integral(one, U, 0, c)


growth = quad_mean(1e6 * U) - quad_mean(1e5 * U)
assert abs(growth / (2 * U * np.log(10)) - 1) < 1e-3

# Rounding errors against 50-digit arithmetic
mp.mp.dps = 50


def worst_error(sampler, binding, cutoff):
    worst = 0.0
    for u in [1e-12, 0.3, 0.7] + [1 - 10.0**-k for k in range(1, 16)]:
        b, c = mp.mpf(binding), mp.mpf(cutoff)
        s = mp.sqrt(mp.mpf(u)) * c / (b + c)
        exact = b * s / (1 - s)
        value = mp.mpf(float(sampler(u, binding, cutoff)))
        worst = max(worst, float(abs(value / exact - 1)))
    return worst


plain_here = worst_error(sample_plain, U, Ec)
stable_here = worst_error(sample_stable, U, Ec)
plain_far = worst_error(sample_plain, 1.0, 1e12)
stable_far = worst_error(sample_stable, 1.0, 1e12)
assert max(stable_here, stable_far) < 3e-15
assert plain_here < 1e-12 and plain_far > 1e-7

# Size of some neglected effects


def rolloff(e):
    return 1 - np.sqrt(min(1.0, (e + U) / Emax_inside))


norm_smooth = integral(rolloff, U, 0, Ec)
mean_smooth = integral(lambda e: e * rolloff(e), U, 0, Ec) / norm_smooth
tail_sharp = integral(one, U, 100, Ec) / norm
tail_smooth = integral(rolloff, U, 100, Ec) / norm_smooth
mean_low_U = mean_formula(0.9 * U, Emax_inside - 0.9 * U)
mean_high_U = mean_formula(1.1 * U, Emax_inside - 1.1 * U)
T_target, T_gas = 500.0, 300.0
kT_target = const.k * T_target / const.e
pressure_mTorr, contact_nm, path_cm = 3.0, 0.30, 5.0
pressure_Pa = pressure_mTorr * 1e-3 * const.torr
cross_section = np.pi * (contact_nm * 1e-9)**2
free_path_cm = 100 * const.k * T_gas / (pressure_Pa * cross_section)
unscattered = np.exp(-path_cm / free_path_cm)
# hard spheres: average over impact parameter b in units of contact distance
mean_loss = quad(lambda b: 2 * b * Lambda * (1 - b**2), 0, 1)[0]

u_demo = 0.5
p_demo = u_demo * Fc
s_demo = np.sqrt(p_demo)
print(f"Ion mass (Ar), target mass (Zr): {mass_ion}, {mass_target} u")
print(f"Ion energy E0: {ion_energy:.0f} eV")
print(f"Surface binding energy U (rough): {U:.1f} eV")
print(f"Largest transfer fraction Lambda: {Lambda:.4f}")
print(f"Largest internal energy Lambda*E0: {Emax_inside:.2f} eV")
print(f"Cutoff Ec: {Ec:.2f} eV;  ratio Ec/U: {Ec/U:.2f}")
print(f"Cutoff probability Fc: {Fc:.5f};  1-Fc: {1-Fc:.5f}")
print(f"Demo draw u: {u_demo};  p=u*Fc: {p_demo:.5f}")
print(f"Demo s: {s_demo:.5f};  E: {sample_plain(u_demo, U, Ec):.3f} eV")
for u in (0.1, 0.9, 0.99):
    print(f"Energy at u={u}: {sample_stable(u, U, Ec):.3f} eV")
print(f"Most probable energy: {peak:.3f} eV")
print(f"Mean energy, formula: {mean_sharp:.3f} eV")
print(f"Mean energy, quadrature: {mean_quad:.3f} eV")
print(f"Sample size: {N}")
print(f"Sample mean: {energies.mean():.3f} eV")
print(f"Standard error of sample mean: {sample_error:.3f} eV")
print(f"Histogram chi-square p-value: {p_hist:.3f}")
print(f"p-value, inversion vs rejection: {p_reject:.3f}")
print(f"p-value, inversion vs barrier simulation: {p_barrier:.3f}")
print(f"Accepted share in rejection run: {accept_share:.5f}")
print(f"Rejection draws per energy, this cutoff: {1/Fc:.3f}")
print(f"Rejection draws per energy, Ec=U: {1/cdf_untruncated(U, U):.2f}")
print(f"Mean if excess energies are moved to Ec: {mean_clamped:.2f} eV")
print(f"Mean growth for cutoff 1e5 U to 1e6 U: {growth:.2f} eV")
print(f"Worst tested relative error here, plain form: {plain_here:.1e}")
print(f"Worst tested relative error here, stable form: {stable_here:.1e}")
print(f"Worst tested relative error Ec/U=1e12, plain: {plain_far:.1e}")
print(f"Worst tested relative error Ec/U=1e12, stable: {stable_far:.1e}")
print(f"Mean with smooth roll-off: {mean_smooth:.2f} eV")
print(f"Share above 100 eV, sharp cutoff: {100*tail_sharp:.2f} %")
print(f"Share above 100 eV, smooth roll-off: {100*tail_smooth:.2f} %")
print(f"Mean for U lowered by 10%: {mean_low_U:.2f} eV")
print(f"Mean for U raised by 10%: {mean_high_U:.2f} eV")
print(f"Target kT at {T_target:.0f} K: {kT_target:.4f} eV")
print(f"Gas: {pressure_mTorr:.1f} mTorr Ar at {T_gas:.0f} K")
print(f"Contact distance (rough): {contact_nm:.2f} nm")
print(f"Hard-sphere mean free path in gas: {free_path_cm:.2f} cm")
print(f"Hard-sphere share unscattered over {path_cm:.0f} cm: {100*unscattered:.1f} %")
print(f"Mean energy loss per hard-sphere gas collision: {100*mean_loss:.1f} %")
print("tests ok")
```

Output:

```
Ion mass (Ar), target mass (Zr): 39.948, 91.224 u
Ion energy E0: 400 eV
Surface binding energy U (rough): 6.3 eV
Largest transfer fraction Lambda: 0.8472
Largest internal energy Lambda*E0: 338.88 eV
Cutoff Ec: 332.58 eV;  ratio Ec/U: 52.79
Cutoff probability Fc: 0.96316;  1-Fc: 0.03684
Demo draw u: 0.5;  p=u*Fc: 0.48158
Demo s: 0.69396;  E: 14.286 eV
Energy at u=0.1: 2.835 eV
Energy at u=0.9: 85.066 eV
Energy at u=0.99: 261.669 eV
Most probable energy: 3.150 eV
Mean energy, formula: 32.994 eV
Mean energy, quadrature: 32.994 eV
Sample size: 200000
Sample mean: 32.883 eV
Standard error of sample mean: 0.111 eV
Histogram chi-square p-value: 0.927
p-value, inversion vs rejection: 0.222
p-value, inversion vs barrier simulation: 0.672
Accepted share in rejection run: 0.96318
Rejection draws per energy, this cutoff: 1.038
Rejection draws per energy, Ec=U: 4.00
Mean if excess energies are moved to Ec: 44.03 eV
Mean growth for cutoff 1e5 U to 1e6 U: 29.01 eV
Worst tested relative error here, plain form: 4.7e-15
Worst tested relative error here, stable form: 3.0e-16
Worst tested relative error Ec/U=1e12, plain: 3.3e-05
Worst tested relative error Ec/U=1e12, stable: 1.9e-16
Mean with smooth roll-off: 21.99 eV
Share above 100 eV, sharp cutoff: 8.12 %
Share above 100 eV, smooth roll-off: 3.26 %
Mean for U lowered by 10%: 30.77 eV
Mean for U raised by 10%: 35.11 eV
Target kT at 500 K: 0.0431 eV
Gas: 3.0 mTorr Ar at 300 K
Contact distance (rough): 0.30 nm
Hard-sphere mean free path in gas: 3.66 cm
Hard-sphere share unscattered over 5 cm: 25.5 %
Mean energy loss per hard-sphere gas collision: 42.4 %
tests ok
```
